# Quasi-harmonic Gibbs energy to second order in thermal pressure

## Setting and claim

**System.** Cubic crystal, one atom per primitive cell, so that $V$ alone fixes the structure. All extensive quantities are per atom. Hydrostatic pressure $p$; $k$ is Boltzmann's constant.

**Free energy.**
$$F(V,T)=E(V)+F_{\rm vib}(V,T)$$

- $E$: static lattice energy with a minimum $E_0$ at $V_0$, so $E'(V_0)=0$.
- $F_{\rm vib}$: free energy of harmonic modes whose frequencies depend on $V$.
- Electronic excitations and defects are left out.

**Definitions**, all at the static volume $V_0$:
$$P_{\rm vib}=-\left.\frac{\partial F_{\rm vib}}{\partial V}\right|_{V_0},\qquad B=V_0\left.\frac{\partial^2F}{\partial V^2}\right|_{V_0}=B_0+V_0\left.\frac{\partial^2F_{\rm vib}}{\partial V^2}\right|_{V_0},\qquad x=P_{\rm vib}-p$$

Here $B_0=V_0E''(V_0)$ is the static bulk modulus, and $B$ is the isothermal one at $(V_0,T)$. Premise: $B_0>0$ and $B>0$.

**Gibbs energy.** $G(p,T)=\min_V\,[F(V,T)+pV]$, taken at the minimum that moves continuously to $V_0$ as $x\to0$.

**Claim.**
$$\boxed{G(p,T)=E_0+F_{\rm vib}(V_0,T)+pV_0-\frac{V_0\,(P_{\rm vib}-p)^2}{2B}+O(x^3)}$$

The last explicit term is called the expansion term below.

## Derivation 1: minimise over volume

Let $v=V-V_0$.

1. The static force vanishes at $V_0$, so the slope of $F$ there is $-P_{\rm vib}$. Taylor's theorem gives
$$F+pV=F(V_0,T)+pV_0-xv+\frac{B}{2V_0}v^2+O(v^3).$$

2. Complete the square:
$$-xv+\frac{B}{2V_0}v^2=\frac{B}{2V_0}\left(v-\frac{V_0x}{B}\right)^2-\frac{V_0x^2}{2B}.$$

3. The stationarity condition is $-x+Bv/V_0+O(v^2)=0$. Since $B>0$, the implicit function theorem gives
$$v^*=\frac{V_0x}{B}+O(x^2).$$

4. Insert $v^*$. The square is of order $x^4$, and the Taylor remainder is of order $x^3$. What remains is $-V_0x^2/(2B)$.

5. With $F(V_0,T)=E_0+F_{\rm vib}(V_0,T)$ the claim follows. $\square$

Bookkeeping: the linear term yields $-V_0x^2/B$, and the quadratic term costs half of that.

## Derivation 2: integrate the volume along an isotherm

No energy is expanded in volume and no square is completed. The inputs are one known state and $(\partial G/\partial p)_T=V$.

1. **Reference state.** The equation of state is $P(V,T)=-\partial F/\partial V$. At $V_0$ the static part is zero, so $P(V_0,T)=P_{\rm vib}$. Under the external pressure $p=P_{\rm vib}$ the crystal therefore has the volume $V_0$, and
$$G(P_{\rm vib},T)=F(V_0,T)+P_{\rm vib}V_0.$$

2. **Volume near this state.** Let $B_T=-V(\partial P/\partial V)_T$ along the isotherm. It equals $B$ at $V_0$. Let $B'=(\partial B_T/\partial p)_T$ at $V_0$. From $dV/dp=-V/B_T$,
$$\frac{d^2V}{dp^2}=\frac{V}{B_T^2}\left(1+\frac{dB_T}{dp}\right).$$
Hence
$$V(p')=V_0\left[1-\frac{p'-P_{\rm vib}}{B}+\frac{(1+B')(p'-P_{\rm vib})^2}{2B^2}\right]+O\big((p'-P_{\rm vib})^3\big).$$

3. **Integrate** from $P_{\rm vib}$ to $p$:
$$\int_{P_{\rm vib}}^{p}V\,dp'=-V_0x-\frac{V_0x^2}{2B}-\frac{V_0(1+B')x^3}{6B^2}+O(x^4).$$

4. **Add the reference value.** Since $P_{\rm vib}V_0-V_0x=pV_0$,
$$G=F(V_0,T)+pV_0-\frac{V_0x^2}{2B}-\frac{V_0(1+B')x^3}{6B^2}+O(x^4).$$

The first three terms are the claim. $\square$

This route also gives the next term. Its ratio to the expansion term is $(1+B')x/(3B)$. In terms of $F$, $1+B'=-V_0F'''/F''$ at $V_0$, with primes on $F$ for volume derivatives at fixed $T$.

## Which bulk modulus?

Count orders by writing $\lambda F_{\rm vib}$ and $\lambda p$ for $F_{\rm vib}$ and $p$, at fixed $T$. Then $x=O(\lambda)$ and $B=B_0+O(\lambda)$. Replacing $B$ by $B_0$ changes $G$ by
$$\frac{V_0x^2}{2}\left(\frac1B-\frac1{B_0}\right)=O(\lambda^3).$$
To second order in $\lambda$ either modulus may stand in the formula. The third-order term of Derivation 2 requires $B$ in the second-order term.

## High-temperature form at $p=0$

Take $N$ atoms and $3N$ modes, with the three uniform translations immaterial as $N\to\infty$:
$$F_{\rm vib}=\frac1N\sum_j\left[\frac{\hbar\omega_j}{2}+kT\ln\left(1-e^{-\hbar\omega_j/kT}\right)\right].$$

With $\gamma_j=-d\ln\omega_j/d\ln V$ at $V_0$,
$$P_{\rm vib}=\frac{1}{NV_0}\sum_j\gamma_j\varepsilon_j,\qquad \varepsilon_j=\frac{\hbar\omega_j}{2}\coth\frac{\hbar\omega_j}{2kT}.$$

For $kT\gg\hbar\omega_j$ in all modes, $\varepsilon_j/kT\to1$. Let $\gamma\neq0$ be the mean of the $\gamma_j$. Then $P_{\rm vib}V_0/(kT)\to3\gamma$, and
$$-\frac{V_0P_{\rm vib}^2}{2B}\;\simeq\;-\frac{(3\gamma kT)^2}{2BV_0}\quad\text{per atom},$$
where $\simeq$ means that the ratio of the two sides tends to 1, with the same $B$ on both.

For $T\to0$, $\varepsilon_j\to\hbar\omega_j/2$: the zero-point motion leaves a pressure $\sum_j\gamma_j\hbar\omega_j/(2NV_0)$.

## Worked model: soft and stiff contact metal

Two model metals for a chip contact differ in $B_0$ alone. Temperature: 300 K; pressure: $p=0$. Assumed parameters:

- $V_0=$ 30 Å$^3$ per atom, $\gamma=$ 1.5
- one mode energy $\hbar\omega=\hbar\omega_0(V/V_0)^{-\gamma}$ with $\hbar\omega_0=$ 10 meV
- $B_0=$ 10 GPa (soft) or 100 GPa (stiff)
- static pressure derivative $B_0'=$ 4, in the Murnaghan energy
$$E=E_0+\frac{B_0V}{B_0'}\left[\frac{(V_0/V)^{B_0'}}{B_0'-1}+1\right]-\frac{B_0V_0}{B_0'-1}$$

With $y=\hbar\omega_0/kT$, $\varepsilon=\tfrac12\hbar\omega_0\coth(y/2)$ and the heat capacity per mode $c=k(y/2)^2/\sinh^2(y/2)$, differentiation gives
$$P_{\rm vib}=\frac{3\gamma\varepsilon}{V_0},\qquad B=B_0+\frac{3\gamma}{V_0}\big[(1+\gamma)\varepsilon-\gamma Tc\big].$$

Both metals have $P_{\rm vib}=$ 0.629 GPa. The direct value is $\min_VF-F(V_0,T)$, found numerically from the full model $F$.

| Quantity | Soft | Stiff |
|---|---|---|
| $B$ (GPa) | 10.7 | 101 |
| $P_{\rm vib}/B$ (%) | 5.91 | 0.625 |
| Expansion term (meV/atom) | −3.48 | −0.368 |
| Third-order term (meV/atom) | −0.330 | −0.00382 |
| Sum of both (meV/atom) | −3.81 | −0.372 |
| Direct value (meV/atom) | −3.86 | −0.372 |

- The high-temperature form gives −3.39 meV per atom for the soft metal.
- In both metals the direct minimum lies below the second-order value, and the third-order term reduces the discrepancy.
- At equal $V_0$ and $P_{\rm vib}$ the expansion term scales as $1/B$. In a comparison of two phases at $p=0$ it therefore favours the softer one.

## What each route assumes

**Common to both.** The split $F=E+F_{\rm vib}$, a static minimum at $V_0$, $B>0$, hydrostatic pressure, and small $|x|/B$. Harmonic modes enter through $F_{\rm vib}$; neither derivation uses its explicit form.

**Derivation 1.** $F$ has three continuous volume derivatives near $V_0$. Equilibrium is the local minimum of $F+pV$ at fixed $T$ and $p$.

**Derivation 2.** The crystal stays on one equilibrium branch, with no phase change, for all pressures between $P_{\rm vib}$ and $p$. On this branch $V=(\partial G/\partial p)_T$. The second-order result needs $V(p')$ to first order with a quadratic remainder; the third-order term with its $O(x^4)$ remainder needs four continuous volume derivatives of $F$.

**High-temperature form.** In addition: harmonic modes, $kT\gg\hbar\omega_j$ for all of them, $p=0$ and $\gamma\neq0$.